# Choosing the Basis Limit for Stark Levels of a Linear Rotor: a numerical check

```python
"""
Stark levels of a rigid linear rotor: H/B = J^2 - w cos(theta), w = mu E / B.
Result under test: the level joining |J M> at zero field is eigenvalue number
J-M (from 0) of a tridiagonal matrix with diagonal j(j+1) and off-diagonal
-w a_j, a_j = sqrt((j^2-M^2)/(4j^2-1)); a two-sided continued fraction gives
the same energy lam = W/B; cutting the basis at j = N leaves an error that can
be bracketed; the orientation is <cos theta> = -d lam / d w.
The reference solves the differential equation in x = cos(theta) by collocation.
Its trial functions span the same space as a cut rotor basis, so it checks the
matrix elements and the algebra but is no independent test of basis convergence.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import lpmv


def cos_element(j, M):
    return np.sqrt((j * j - M * M) / (4.0 * j * j - 1.0))


def rotor_matrix(w, M, N):
    j = np.arange(M, N + 1)
    off = -w * cos_element(j[1:], M)
    return np.diag(j * (j + 1.0)) + np.diag(off, 1) + np.diag(off, -1)


def matrix_level(w, J, M, N):
    """Energy, eigenvector and <cos> in the basis M <= j <= N."""
    values, vectors = np.linalg.eigh(rotor_matrix(w, M, N))
    v = vectors[:, J - M]
    a = cos_element(np.arange(M + 1, N + 1), M)
    return values[J - M], v, 2 * np.sum(a * v[1:] * v[:-1])


def nonzero(z):
    return z if abs(z) > 1e-30 else 1e-30


def lower_pivots(x, b):
    up = x.copy()
    for i in range(len(x)):
        if i > 0:
            up[i] -= b[i - 1] ** 2 / up[i - 1]
        up[i] = nonzero(up[i])
    return up


def fraction_step(lam, w, M, N):
    """Two-sided continued fraction at lam: F, row, vector, Newton update."""
    j = np.arange(M, N + 1)
    x = j * (j + 1.0) - lam
    b = w * cos_element(j[1:], M)
    up = lower_pivots(x, b)
    down = lower_pivots(x[::-1], b[::-1])[::-1]
    F = up + down - x
    p = int(np.argmin(np.abs(F)))
    v = np.zeros(len(j))
    v[p] = 1.0
    for i in range(p - 1, -1, -1):
        v[i] = b[i] * v[i + 1] / up[i]
    for i in range(p + 1, len(j)):
        v[i] = b[i - 1] * v[i - 1] / down[i]
    return F[p], M + p, v, lam + F[p] / np.dot(v, v)


def fraction_level(w, J, M, N):
    """Bisection on the count of negative pivots, then Newton steps."""
    j = np.arange(M, N + 1)
    b = w * cos_element(j[1:], M)
    low, high = J * (J + 1) - w - 1e-3, J * (J + 1) + w + 1e-3
    while high - low > 1e-6:
        mid = 0.5 * (low + high)
        below = np.sum(lower_pivots(j * (j + 1.0) - mid, b) < 0)
        if below > J - M:
            high = mid
        else:
            low = mid
    lam = 0.5 * (low + high)
    for _ in range(3):
        _, _, v, lam = fraction_step(lam, w, M, N)
    a = cos_element(j[1:], M)
    return lam, 2 * np.sum(a * v[1:] * v[:-1]) / np.dot(v, v)


def collocation_level(w, J, M, n=36):
    """psi = (1-x^2)^(M/2) f(x); f is found on Gauss points in x."""
    x, weight = np.polynomial.legendre.leggauss(n)
    bary = (-1.0) ** np.arange(n) * np.sqrt((1 - x * x) * weight)
    gap = x[:, None] - x[None, :] + np.eye(n)
    D = bary[None, :] / bary[:, None] / gap
    np.fill_diagonal(D, 0.0)
    np.fill_diagonal(D, -D.sum(axis=1))
    op = (-(1 - x * x)[:, None] * (D @ D) + 2 * (M + 1) * x[:, None] * D
          + np.diag(M * (M + 1) - w * x))
    values, vectors = np.linalg.eig(op)
    k = np.argsort(values.real)[J - M]
    f = vectors[:, k].real
    density = weight * (1 - x * x) ** M * f * f
    return values[k].real, np.sum(density * x) / np.sum(density)


def lower_bound(w, J, M, N):
    """Rigorous lower bound from the basis cut at N."""
    lam_N = matrix_level(w, J, M, N)[0]
    denominator = (N + 1) * (N + 2) - w - lam_N
    assert denominator > 0
    H = rotor_matrix(w, M, N)
    H[-1, -1] -= (w * cos_element(N + 1, M)) ** 2 / denominator
    return np.linalg.eigvalsh(H)[J - M]


def planned_size(w, J, M, tolerance):
    """Basis limit N chosen before any diagonalization."""
    amplitude, j = 1.0, J + 1
    while True:
        b = w * cos_element(j, M)
        g = j * (j + 1) - J * (J + 1) - 2 * w
        ratio = b / g if g > b else 1.0
        if j - 1 > J and b * ratio * amplitude ** 2 < tolerance:
            return j - 1
        amplitude *= ratio
        j += 1


# Matrix elements of cos(theta) by quadrature over spherical harmonics
xq, wq = np.polynomial.legendre.leggauss(30)


def theta_part(j, M):
    norm = (2 * j + 1) / 2 * math.factorial(j - M) / math.factorial(j + M)
    return math.sqrt(norm) * lpmv(M, j, xq)


for M in range(4):
    for j in range(M + 1, 8):
        direct = np.sum(wq * xq * theta_part(j, M) * theta_part(j - 1, M))
        assert abs(direct - cos_element(j, M)) < 1e-11

# Energies, cosines and the derivative theorem against collocation
states = [(J, M) for J in range(3) for M in range(J + 1)]
largest_energy_gap = largest_cos_gap = largest_slope_gap = 0.0
for w in (0.7, 5.0, 30.0):
    for J, M in states:
        lam, cosine = fraction_level(w, J, M, 30)
        ref, ref_cos = collocation_level(w, J, M)
        h = 1e-3
        slope = (collocation_level(w + h, J, M)[0]
                 - collocation_level(w - h, J, M)[0]) / (2 * h)
        largest_energy_gap = max(largest_energy_gap, abs(lam - ref))
        largest_cos_gap = max(largest_cos_gap, abs(cosine - ref_cos))
        largest_slope_gap = max(largest_slope_gap, abs(cosine + slope))
        assert abs(lam - matrix_level(w, J, M, 30)[0]) < 1e-10
assert largest_energy_gap < 1e-7
assert largest_cos_gap < 1e-7
assert largest_slope_gap < 1e-5

# The derivative theorem inside a severely truncated basis
h = 1e-4
slope = (matrix_level(5 + h, 0, 0, 2)[0]
         - matrix_level(5 - h, 0, 0, 2)[0]) / (2 * h)
assert abs(matrix_level(5.0, 0, 0, 2)[2] + slope) < 1e-7

# Weak-field and strong-field limits
for J, M in states:
    w = 0.01
    coefficient = (-1 / 6 if J == 0 else (J * (J + 1) - 3 * M * M)
                   / (2 * J * (J + 1) * (2 * J - 1) * (2 * J + 3)))
    shift = matrix_level(w, J, M, 12)[0] - J * (J + 1)
    assert abs(shift / w ** 2 - coefficient) < 1e-5
    w = 1e4
    lam, _, cosine = matrix_level(w, J, M, 80)
    quanta = 2 * J - M + 1
    assert abs((lam + w) / math.sqrt(2 * w) - quanta) < 0.03
    assert abs(cosine - 1 + quanta / math.sqrt(2 * w)) < 1e-4

# Truncation: bracket, exact error identity, tail ratios, power law, planning
for w, J, M, N in ((5, 0, 0, 1), (5, 0, 0, 3), (5, 1, 1, 3),
                   (5, 2, 0, 4), (30, 0, 0, 6), (30, 1, 0, 8)):
    lam, v, _ = matrix_level(w, J, M, 30)
    lam_N, u, _ = matrix_level(w, J, M, N)
    assert lower_bound(w, J, M, N) <= lam + 1e-12
    assert lam <= lam_N + 1e-12
    size = len(u)
    identity = (w * cos_element(N + 1, M) * v[size] * u[-1]
                / np.dot(u, v[:size]))
    assert abs(identity - (lam_N - lam)) < 1e-11
lam, v, _ = matrix_level(5.0, 0, 0, 30)
for j in range(2, 8):
    b = 5.0 * cos_element(j, 0)
    ratio = v[j] / v[j - 1]
    assert b / (j * (j + 1) - lam) < ratio < b / (j * (j + 1) - 5.0 - lam)
for J, N in ((0, 1), (0, 2), (1, 2)):
    errors = [matrix_level(w, J, 0, N)[0] - matrix_level(w, J, 0, 20)[0]
              for w in (0.2, 0.4)]
    power = math.log(errors[1] / errors[0], 2)
    assert abs(power - (2 * (N - J) + 2)) < 0.15
for w in (0.5, 5.0, 50.0):
    for J, M in states:
        N = planned_size(w, J, M, 1e-8)
        error = matrix_level(w, J, M, N)[0] - matrix_level(w, J, M, N + 20)[0]
        assert error < 1e-8

# Worked example with round model parameters
B_GHz, dipole_D, field_kV_cm = 6.0, 3.0, 20.0
debye = 1e-21 / const.c
w_per_field = dipole_D * debye * 1e5 / (const.h * B_GHz * 1e9)
w = w_per_field * field_kV_cm
print(f"B/h = {B_GHz:.1f} GHz, mu = {dipole_D:.1f} D, "
      f"E = {field_kV_cm:.1f} kV/cm")
print(f"mu E/h = {w * B_GHz:.5f} GHz, w = mu E/B = {w:.6f} (dimensionless)")
print("Largest differences from collocation (dimensionless):")
print(f"  energy {largest_energy_gap:.1e}, cosine {largest_cos_gap:.1e}, "
      f"cosine + slope {largest_slope_gap:.1e}")

print("Newton on the continued fraction, J=0 M=0, basis to N=12:")
lam = -2.0
for step in range(4):
    F, row, _, new = fraction_step(lam, w, 0, 12)
    print(f"  step {step + 1}: lam {lam:.10f}, row {row}, "
          f"F {F:.3e}, new lam {new:.10f}")
    lam = new
exact, _, exact_cos = matrix_level(w, 0, 0, 30)
assert abs(lam - exact) < 1e-9

print("Levels: J M, lam = W/B, W/h in GHz, <cos theta>")
for J, M in states:
    lam, cosine = fraction_level(w, J, M, 30)
    print(f"  {J} {M}  {lam:.8f}  {lam * B_GHz:.6f} GHz  {cosine:.8f}")

print("Truncation for J=0 M=0 (energies in units of B):")
print("  N, upper bound, lower bound, true error, estimate, <cos>")
for N in range(1, 6):
    lam_N, u, cos_N = matrix_level(w, 0, 0, N)
    estimate = ((w * cos_element(N + 1, 0) * u[-1]) ** 2
                / ((N + 1) * (N + 2) - lam_N))
    error = lam_N - exact
    bound = lower_bound(w, 0, 0, N)
    assert bound <= exact + 1e-12 and error > 0
    if N >= 4:
        assert abs(estimate / error - 1) < 0.04
    print(f"  {N}  {lam_N:.10f}  {bound:.10f}  {error:.3e}  "
          f"{estimate:.3e}  {cos_N:.8f}")

print("Basis limit N for an error below 1e-10 B: planned, needed")
for J in range(3):
    planned = planned_size(w, J, 0, 1e-10)
    reference = matrix_level(w, J, 0, 40)[0]
    needed = J + 1
    while matrix_level(w, J, 0, needed)[0] - reference > 1e-10:
        needed += 1
    assert planned >= needed
    print(f"  J={J} M=0: {planned}, {needed}")

root = math.sqrt(2 * w)
print("J=0 M=0 limiting formulas at this field (dimensionless):")
print(f"  weak field:   lam {-w * w / 6:.6f}, <cos> {w / 3:.6f}")
print(f"  strong field: lam {-w + root:.6f}, <cos> {1 - 1 / root:.6f}")

w_zero = brentq(lambda q: fraction_level(q, 1, 0, 30)[1], 1.0, 12.0)
top = collocation_level(w_zero, 1, 0)[0]
assert top > collocation_level(w_zero - 0.1, 1, 0)[0]
assert top > collocation_level(w_zero + 0.1, 1, 0)[0]
print(f"J=1 M=0 maximum, <cos>=0: w = {w_zero:.6f}, lam = {top:.6f}, "
      f"E = {w_zero / w_per_field:.4f} kV/cm")
print("PASS")
```

It prints:

```
B/h = 6.0 GHz, mu = 3.0 D, E = 20.0 kV/cm
mu E/h = 30.20470 GHz, w = mu E/B = 5.034117 (dimensionless)
Largest differences from collocation (dimensionless):
  energy 1.5e-13, cosine 1.7e-14, cosine + slope 2.2e-08
Newton on the continued fraction, J=0 M=0, basis to N=12:
  step 1: lam -2.0000000000, row 0, F -7.233e-01, new lam -2.3641359848
  step 2: lam -2.3641359848, row 0, F -4.335e-02, new lam -2.3887284812
  step 3: lam -2.3887284812, row 0, F -1.511e-04, new lam -2.3888148124
  step 4: lam -2.3888148124, row 0, F -1.832e-09, new lam -2.3888148134
Levels: J M, lam = W/B, W/h in GHz, <cos theta>
  0 0  -2.38881481  -14.332889 GHz  0.68061453
  1 0  2.63839754  15.830385 GHz  0.01175249
  1 1  0.89135553  5.348133 GHz  0.39347776
  2 0  6.65405447  39.924327 GHz  -0.25236279
  2 1  6.14988049  36.899283 GHz  -0.01595321
  2 2  5.42016075  32.520964 GHz  0.22186675
Truncation for J=0 M=0 (energies in units of B):
  N, upper bound, lower bound, true error, estimate, <cos>
  1  -2.0736693390  -3.0202622246  3.151e-01  2.824e-01  0.54593994
  2  -2.3706630874  -2.3989124119  1.815e-02  1.682e-02  0.66797075
  3  -2.3884285392  -2.3889254607  3.863e-04  3.747e-04  0.68021570
  4  -2.3888113156  -2.3888154454  3.498e-06  3.451e-06  0.68060968
  5  -2.3888147977  -2.3888148154  1.570e-08  1.559e-08  0.68061451
Basis limit N for an error below 1e-10 B: planned, needed
  J=0 M=0: 8, 6
  J=1 M=0: 8, 7
  J=2 M=0: 8, 7
J=0 M=0 limiting formulas at this field (dimensionless):
  weak field:   lam -4.223722, <cos> 1.678039
  strong field: lam -1.861069, <cos> 0.684846
J=1 M=0 maximum, <cos>=0: w = 4.901828, lam = 2.639176, E = 19.4744 kV/cm
PASS
```
